**Kato's inequality and the critical Coulomb charge**

The program tests ⟨1/r⟩ ≤ (π/2)⟨|p|⟩ in three dimensions and its consequence for √(c²p²+c⁴) − c² − Z/r, where p is momentum, r is distance from a point charge Z, and c = 1/α in Hartree atomic units. It asserts the Fourier transform of 1/r, the weight integral behind the proof, and the gap identity for the hydrogen 1s and 2p functions. Trial functions proportional to p⁻² between two momentum cutoffs are evaluated in position space and compared with the derived formula; their ratio ⟨1/r⟩/⟨|p|⟩ rises from 1.305 to 1.537 as the logarithm of the cutoff ratio goes from 5 to 40, staying below π/2. The critical charge is 2/(πα) = 87.24. On a momentum grid the lowest energy for Z = 80 settles near −5318 hartree, above the asserted lower bound, while for Z = 100 it falls to −6.38 × 10⁹ hartree at the largest cutoff, a magnitude that the finite grid spacing makes about 2.6% too large for that cutoff. A scaled trial function for Z = 100 is also asserted to lie below a negative bound that is linear in the scale. These numerical cases illustrate the theorem; the general statement rests on the proof.

## Check in Python

```python
"""Kato's inequality in three dimensions: <1/r> <= (pi/2) <|p|>, sharp.
Consequence: sqrt(c^2 p^2 + c^4) - c^2 - Z/r (Hartree atomic units, c = 1/alpha)
is bounded below exactly when Z*alpha <= 2/pi.
Symbols: f(p) radial momentum function with integral of f^2 p^2 dp = 1;
F = p^2 f; u = ln p; K(t) = ln coth(|t|/2), the s-wave Coulomb kernel in u;
gap = (pi/2)<|p|> - <1/r>; L = ln(upper/lower momentum cutoff) of a trial function.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import sici, spherical_jn, zeta

pi = np.pi
alpha = constants.fine_structure
c = 1 / alpha
Z_critical = 2 / (pi * alpha)
print(f"alpha = {alpha:.9f} (dimensionless)")
print(f"c = {c:.6f} a.u.")
print(f"pi/2 = {pi/2:.6f}, critical Z*alpha = 2/pi = {2/pi:.6f}")
print(f"critical charge Z = {Z_critical:.4f}")

# Gaussian superposition: Fourier transform of 1/r is 4 pi / k^2
k = 1.3
transform = quad(lambda s: 2 / np.sqrt(pi) * (pi / s**2)**1.5
                 * np.exp(-k**2 / (4 * s**2)), 0, np.inf)[0]
assert abs(transform - 4 * pi / k**2) < 1e-6

# Weight integral of 1/(q^2 |p-q|^2) over all q, at p = 1.7
p0 = 1.7


def angular(q):
    return 2 * pi / (p0 * q) * np.log((p0 + q) / abs(p0 - q))


for q in (0.4, 1.2, 3.0):
    direct = quad(lambda t: 2 * pi / (p0**2 + q**2 - 2 * p0 * q * t), -1, 1)[0]
    assert abs(direct - angular(q)) < 1e-8
weight = sum(quad(angular, lo, hi, limit=200)[0]
             for lo, hi in ((0, p0), (p0, 2 * p0), (2 * p0, np.inf)))
assert abs(weight - pi**3 / p0) < 1e-6
print(f"weight integral at p = 1.7 a.u.: {weight:.6f} a.u.,"
      f" pi^3/p = {pi**3/p0:.6f} a.u.")


def log_kernel(t, diagonal):
    """K(t) on a grid of differences, with a chosen value at t = 0."""
    t = np.abs(t)
    safe = np.where(t == 0, 1.0, t)
    return np.where(t == 0, diagonal, np.log1p(2 / np.expm1(safe)))


# Hydrogen 1s and 2p: radial functions in position and momentum space
def R_1s(r):
    return 2 * np.exp(-r)


def R_2p(r):
    return r * np.exp(-r / 2) / (2 * np.sqrt(6))


def f_1s(p):
    return 4 * np.sqrt(2 / pi) / (1 + p**2)**2


def f_2p(p):
    return np.sqrt(2 / pi) * 2 * p / (np.sqrt(6) * (p**2 + 0.25)**3)


h = 0.04
u = np.arange(-400, 401) * h
p = np.exp(u)
t = u[:, None] - u[None, :]
K = log_kernel(t, 0.0)  # the factors multiplying K vanish on the diagonal
for name, ell, R, f in (("1s", 0, R_1s, f_1s), ("2p", 1, R_2p, f_2p)):
    for x in (0.3, 1.1):
        bessel = quad(lambda r: r**2 * spherical_jn(ell, x * r) * R(r),
                      0, 80, limit=200)[0]
        assert abs(np.sqrt(2 / pi) * bessel - f(x)) < 1e-7
    inverse_r = quad(lambda r: r * R(r)**2, 0, np.inf)[0]
    mean_p = quad(lambda x: x**3 * f(x)**2, 0, np.inf)[0]
    F = p**2 * f(p)
    integrand = (F[:, None] - F[None, :])**2 * K
    if ell == 1:  # angular part of |p^2 phi(p) - q^2 phi(q)|^2 for a p wave
        integrand += np.outer(F, F) * (2 - 4 * np.sinh(t / 2)**2 * K)
    gap = integrand.sum() * h**2 / (2 * pi)
    assert abs(gap - (pi / 2 * mean_p - inverse_r)) < 1e-4
    assert gap > 0
    print(f"H {name}: <1/r> = {inverse_r:.6f} a.u., <|p|> = {mean_p:.6f} a.u.")
    print(f"H {name}: (pi/2)<|p|> = {pi/2*mean_p:.6f} a.u.,"
          f" ratio <1/r>/<|p|> = {inverse_r/mean_p:.6f}")
    print(f"H {name}: gap from double integral = {gap:.5f} a.u.,"
          f" from difference = {pi/2*mean_p-inverse_r:.5f} a.u.")


# Sharpness: f = p^-2 on 1 < p < e^L, evaluated in position space
def trial_inverse_r(L):
    w, dw = np.linspace(-L - 14, 7, 400001, retstep=True)
    r = np.exp(w)
    amplitude = sici(np.exp(L) * r)[0] - sici(r)[0]
    return 2 / pi * np.sum(amplitude**2) * dw


odd = np.arange(1, 42, 2)
ratios = []
for L in (5, 10, 20, 40):
    ratio = trial_inverse_r(L) / L  # <|p|> = L in this normalization
    formula = (pi**2 * L / 2 - 3.5 * zeta(3)
               + 4 * np.sum(np.exp(-odd * L) / odd**3)) / (pi * L)
    assert abs(ratio - formula) < 1e-5
    assert ratio < pi / 2
    ratios.append(ratio)
    print(f"cutoff trial L = {L}: ratio = {ratio:.5f},"
          f" formula = {formula:.5f}, collapse above Z*alpha = {1/ratio:.5f}")
assert np.all(np.diff(ratios) > 0)


# Lower bound and momentum-grid energies; momenta in units of c
def lower_bound(Z):
    a = pi * Z * alpha / 2
    return -c**2 * a**2 / (1 + np.sqrt(1 - a**2))


def grid_energy(Z, u_low, u_high, step=0.05):
    v = u_low + step * np.arange(int(round((u_high - u_low) / step)) + 1)
    x = np.exp(v)
    # diagonal value corrects the trapezoidal rule for the logarithm in K
    kernel = log_kernel(v[:, None] - v[None, :], np.log(4 * pi / step))
    H = -Z * alpha / pi * step * np.sqrt(np.outer(x, x)) * kernel
    H[np.diag_indices_from(H)] += x**2 / (np.sqrt(1 + x**2) + 1)
    return c**2 * eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


kinetic_1s = quad(lambda x: x**4 * f_1s(x)**2
                  / (np.sqrt(1 + (x / c)**2) + 1), 0, np.inf)[0]
upper_H = kinetic_1s - quad(lambda r: r * R_1s(r)**2, 0, np.inf)[0]
energy_H = grid_energy(1, -14, 8)
assert lower_bound(1) < energy_H < upper_H + 1e-4
assert abs(energy_H - upper_H) < 1e-3
print(f"H, Z = 1: Kato lower bound = {lower_bound(1):.5f} hartree")
print(f"H, Z = 1: grid energy, rounded to four decimals = {energy_H:.4f} hartree")
print(f"H, Z = 1: 1s expectation value = {upper_H:.6f} hartree")

cutoffs = (10, 15, 20)
energies = {}
for Z in (80, 100):
    energies[Z] = [grid_energy(Z, -10, top) for top in cutoffs]
    print(f"Z = {Z}: Z*alpha = {Z*alpha:.5f}")
    for top, energy in zip(cutoffs, energies[Z]):
        print(f"Z = {Z}, ln(p_max/c) = {top}: lowest energy"
              f" = {energy:.5g} hartree")
print(f"Z = 80: Kato lower bound = {lower_bound(80):.2f} hartree")
assert min(energies[80]) > lower_bound(80)
assert abs(energies[80][2] - energies[80][1]) < 1e-3 * c**2
assert energies[100][2] < 50 * energies[100][1] < 0

# Collapse by scaling one normalized trial function, Z = 100 and L = 10
L = 10
norm = 1 - np.exp(-L)
inverse_r = trial_inverse_r(L) / norm
slope = L / norm - 100 * alpha * inverse_r
assert slope < 0
print(f"scaled trial, Z = 100, L = 10: <|p|> - Z*alpha*<1/r>"
      f" = {slope:.5f} (lower cutoff = 1)")
for scale in (1, 10, 100):
    kinetic = quad(lambda v: np.exp(-v) * (np.sqrt(1 + scale**2 * np.exp(2 * v))
                                           - 1), 0, L, limit=200)[0] / norm
    energy = c**2 * (kinetic - 100 * alpha * scale * inverse_r)
    bound = c**2 * scale * slope
    assert energy <= bound < 0
    print(f"lower cutoff {scale} c: energy = {energy:.5g} hartree,"
          f" linear upper bound = {bound:.5g} hartree")

print("all tests passed")
```

Output:

```
alpha = 0.007297353 (dimensionless)
c = 137.035999 a.u.
pi/2 = 1.570796, critical Z*alpha = 2/pi = 0.636620
critical charge Z = 87.2398
weight integral at p = 1.7 a.u.: 18.238986 a.u., pi^3/p = 18.238986 a.u.
H 1s: <1/r> = 1.000000 a.u., <|p|> = 0.848826 a.u.
H 1s: (pi/2)<|p|> = 1.333333 a.u., ratio <1/r>/<|p|> = 1.178097
H 1s: gap from double integral = 0.33333 a.u., from difference = 0.33333 a.u.
H 2p: <1/r> = 0.250000 a.u., <|p|> = 0.452707 a.u.
H 2p: (pi/2)<|p|> = 0.711111 a.u., ratio <1/r>/<|p|> = 0.552233
H 2p: gap from double integral = 0.46111 a.u., from difference = 0.46111 a.u.
cutoff trial L = 5: ratio = 1.30467, formula = 1.30467, collapse above Z*alpha = 0.76648
cutoff trial L = 10: ratio = 1.43688, formula = 1.43688, collapse above Z*alpha = 0.69595
cutoff trial L = 20: ratio = 1.50384, formula = 1.50384, collapse above Z*alpha = 0.66497
cutoff trial L = 40: ratio = 1.53732, formula = 1.53732, collapse above Z*alpha = 0.65048
H, Z = 1: Kato lower bound = -1.23374 hartree
H, Z = 1: grid energy, rounded to four decimals = -0.5000 hartree
H, Z = 1: 1s expectation value = -0.500033 hartree
Z = 80: Z*alpha = 0.58379
Z = 80, ln(p_max/c) = 10: lowest energy = -5311.6 hartree
Z = 80, ln(p_max/c) = 15: lowest energy = -5317.5 hartree
Z = 80, ln(p_max/c) = 20: lowest energy = -5317.8 hartree
Z = 100: Z*alpha = 0.72974
Z = 100, ln(p_max/c) = 10: lowest energy = -3.0838e+05 hartree
Z = 100, ln(p_max/c) = 15: lowest energy = -4.3017e+07 hartree
Z = 100, ln(p_max/c) = 20: lowest energy = -6.3815e+09 hartree
Z = 80: Kato lower bound = -11288.75 hartree
scaled trial, Z = 100, L = 10: <|p|> - Z*alpha*<1/r> = -0.48546 (lower cutoff = 1)
lower cutoff 1 c: energy = -23651 hartree, linear upper bound = -9116.4 hartree
lower cutoff 10 c: energy = -1.0947e+05 hartree, linear upper bound = -91164 hartree
lower cutoff 100 c: energy = -9.3038e+05 hartree, linear upper bound = -9.1164e+05 hartree
all tests passed
```
